**NOCI of the spin-swapped UHF pair of H2 and its holomorphic continuation**

The program treats H2 in STO-3G with orbitals $\cos\theta\,g\pm\sin\theta\,u$ and tests the stationary value $x=\sin^2\theta=(E_g-B)/(E_g+E_u-2B)$. Here $E_g$ and $E_u$ are the energies of $g^2$ and $u^2$, $B=E_T-K$, $E_T$ is the triplet energy and $K=(gu|gu)$. A complex Newton search from random starts finds the pair at five distances, and the program asserts that its energy, overlap and NOCI roots agree with the derived formulas. It also asserts agreement with PySCF UHF and full CI, the scaling of the overlap eigenvalues near the Coulson-Fischer point, and the slope jump $-2K\,dx/dR$. The output places that point at 1.1534 Å. At 0.74 Å the NOCI singlet of the holomorphic pair lies 7.60 eV above RHF, although the holomorphic energy lies below full CI. Adding the RHF determinant gives the full-CI ground state of this basis at all five distances.

## Numerical check

```python
"""Spin-swapped UHF pair of H2 (STO-3G), its nonorthogonal CI (NOCI), and
its holomorphic continuation through the Coulson-Fischer (CF) point.

Result under test: orbitals cos(th) g +- sin(th) u are stationary at
    x = sin(th)^2 = (Eg - B)/(Eg + Eu - 2B),   B = ET - K,
where Eg, Eu are the energies of g^2 and u^2, ET that of the triplet and
K = (gu|gu).  x > 0: real UHF pair; x < 0: complex holomorphic pair.
NOCI of the pair gives ET and the energy ES of (1-x) g^2 - x u^2.
The pair spans one dimension only at x = 0.  With g^2 added, NOCI gives
the full-CI ground state on both sides of that point.
Internal energies are in hartree, distances R in angstrom.
"""
from types import SimpleNamespace
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.optimize import brentq
from pyscf import gto, scf, fci

BOHR = physical_constants["Bohr radius"][0] * 1e10
EV = physical_constants["Hartree energy in eV"][0]


def build(R):
    """Integrals over g, u and the 4x4 Hamiltonian of one alpha, one beta."""
    mol = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, R / BOHR)]],
                unit="Bohr", basis="sto-3g", verbose=0)
    s = mol.intor("int1e_ovlp")[0, 1]
    C = np.array([[1 / np.sqrt(2 + 2 * s), 1 / np.sqrt(2 - 2 * s)],
                  [1 / np.sqrt(2 + 2 * s), -1 / np.sqrt(2 - 2 * s)]])
    h = C.T @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ C
    ao = mol.intor("int2e").reshape(2, 2, 2, 2)
    eri = np.einsum("abcd,ap,bq,cr,ds->pqrs", ao, C, C, C, C, optimize=True)
    en = mol.energy_nuc()
    one = np.eye(2)
    H = (np.kron(h, one) + np.kron(one, h) + en * np.eye(4)
         + eri.transpose(0, 2, 1, 3).reshape(4, 4))
    K = eri[0, 1, 0, 1]
    Eg = 2 * h[0, 0] + eri[0, 0, 0, 0] + en
    Eu = 2 * h[1, 1] + eri[1, 1, 1, 1] + en
    ET = h[0, 0] + h[1, 1] + eri[0, 0, 1, 1] - K + en
    B = ET - K
    gap = Eg + Eu - 2 * B
    return SimpleNamespace(R=R, mol=mol, h=h, eri=eri, en=en, H=H, K=K, Eg=Eg,
                           Eu=Eu, ET=ET, B=B, gap=gap, x=(Eg - B) / gap)


def orbital_residual(m, t):
    """Unconjugated Hartree-Fock equations; orbitals are g + t u."""
    out = []
    for mine, other in ((t[0], t[1]), (t[1], t[0])):
        a, b = np.array([1, mine]), np.array([1, other])
        v = np.array([-mine, 1])
        coul = (m.eri.reshape(4, 4) @ np.outer(b, b).ravel()).reshape(2, 2)
        out.append(v @ (m.h * (b @ b) + coul) @ a)
    return np.array(out)


def find_pair(m):
    """Complex Newton search from random starts for a spin-swapped pair."""
    rng = np.random.default_rng(7)
    step = 1e-2  # central differences are exact for these quadratics
    for _ in range(500):
        t = rng.uniform(-1.2, 1.2, 2) + 1j * rng.uniform(-1.2, 1.2, 2)
        converged = False
        for _ in range(100):
            J = np.zeros((2, 2), complex)
            for k in range(2):
                d = np.zeros(2)
                d[k] = step
                J[:, k] = (orbital_residual(m, t + d)
                           - orbital_residual(m, t - d)) / (2 * step)
            if abs(np.linalg.det(J)) < 1e-25:
                break
            dt = np.linalg.solve(J, -orbital_residual(m, t))
            t = t + dt
            if np.max(np.abs(t)) > 1e3:
                break
            if np.max(np.abs(dt)) < 1e-11:
                converged = True
                break
        if (converged and abs(t[0] + t[1]) < 1e-8 and abs(t[0]) > 1e-3
                and np.min(np.abs(1 + t * t)) > 1e-6):
            return t if t[0].real + t[0].imag > 0 else t[::-1]
    raise AssertionError("no spin-swapped pair found")


def determinant(ta, tb):
    return np.kron(np.array([1, ta]), np.array([1, tb])).astype(complex)


def holomorphic_energy(m, ta, tb):
    v = determinant(ta, tb)
    return (v @ m.H @ v) / (v @ v)


def hermitian_energy(m, ta, tb):
    v = determinant(ta, tb)
    return ((v.conj() @ m.H @ v) / (v.conj() @ v)).real


def noci(m, vectors):
    V = np.array([v / np.linalg.norm(v) for v in vectors]).T
    S = V.conj().T @ V
    return eigh(V.conj().T @ m.H @ V, S, eigvals_only=True), S, V


def singlet_formula(m):
    x = m.x
    return (((1 - x)**2 * m.Eg + x**2 * m.Eu - 2 * x * (1 - x) * m.K)
            / ((1 - x)**2 + x**2))


def overlap_formula(x):
    return (1 - 2 * x)**2 if x > 0 else (1 - 2 * x)**-2


GG = np.array([1, 0, 0, 0], complex)
TRIPLET = np.array([0, -1, 1, 0], complex) / np.sqrt(2)

# The pair exists at every distance scanned and x changes sign only once.
scan = [build(R) for R in np.linspace(0.3, 6.0, 58)]
assert all(m.gap > 0 and m.Eu > m.B and m.Eu > m.Eg for m in scan)
assert np.count_nonzero(np.diff(np.sign([m.x for m in scan]))) == 1
R_cf = brentq(lambda R: build(R).x, 0.7, 2.5, xtol=1e-13)
cf = build(R_cf)

atom = gto.M(atom="H", basis="sto-3g", spin=1, verbose=0)
E_atoms = 2 * (atom.intor("int1e_kin") + atom.intor("int1e_nuc"))[0, 0]


def rel(E):
    return (E - E_atoms) * EV


rows = []
for R in (0.74, 1.0, 1.5, 2.0, 3.0):
    m = build(R)
    # Curvature of the RHF point along the spin-symmetry-breaking rotation.
    d = 1e-3
    curv = 2 * (holomorphic_energy(m, np.tan(d), -np.tan(d)).real
                - m.Eg) / d**2
    assert abs(curv - 4 * (m.B - m.Eg)) < 1e-4
    # Stationary pair from the orbital equations against the formula.
    ta, tb = find_pair(m)
    assert abs(ta**2 / (1 + ta**2) - m.x) < 1e-8
    E_pair = holomorphic_energy(m, ta, tb)
    assert abs(E_pair - (m.Eg - (m.Eg - m.B)**2 / m.gap)) < 1e-9
    # NOCI from the determinants that the search found.
    pair = [determinant(ta, tb), determinant(tb, ta)]
    roots, S, _ = noci(m, pair)
    ES = singlet_formula(m)
    assert np.allclose(roots, sorted([ES, m.ET]), atol=1e-8)
    assert abs(S[0, 1] - overlap_formula(m.x)) < 1e-8
    # Full CI, and NOCI with the RHF determinant added.
    E_fci = np.linalg.eigvalsh(m.H)[0]
    E_ref = fci.direct_spin1.kernel(m.h, m.eri, 2, (1, 1))[0] + m.en
    assert abs(E_fci - E_ref) < 1e-8
    roots3, _, _ = noci(m, [GG] + pair)
    assert abs(roots3[0] - E_fci) < 1e-8
    assert np.min(np.abs(roots3 - m.ET)) < 1e-8
    # Ordinary UHF from a guess with the two spins on different atoms.
    mf = scf.UHF(m.mol)
    mf.conv_tol = 1e-12
    E_uhf = mf.kernel(dm0=np.array([np.diag([1.0, 0]), np.diag([0, 1.0])]))
    if m.x > 0:
        assert abs(E_uhf - E_pair.real) < 1e-8
        assert abs(mf.spin_square()[0] - 4 * m.x * (1 - m.x)) < 1e-4
        assert E_fci <= roots[0] < E_uhf < m.Eg
    else:
        assert abs(E_uhf - m.Eg) < 1e-8
        assert roots[0] > m.Eg
    rows.append(SimpleNamespace(m=m, ta=ta, Ep=E_pair.real, ES=roots[0],
                                S=S[0, 1].real, fci=E_fci, E3=roots3[0]))

# The holomorphic point is not stationary for the Hermitian energy.
short = rows[0]
tau = np.arctanh(short.ta.imag)


def along_tau(energy, y):
    return energy(short.m, 1j * np.tanh(y), -1j * np.tanh(y))


d = 1e-4
slope_hol = (along_tau(holomorphic_energy, tau + d)
             - along_tau(holomorphic_energy, tau - d)) / (2 * d)
slope_herm = (along_tau(hermitian_energy, tau + d)
              - along_tau(hermitian_energy, tau - d)) / (2 * d)
assert abs(slope_hol) < 1e-5 and abs(slope_herm) > 1e-2
E_herm = along_tau(hermitian_energy, tau)
assert short.Ep < short.fci < short.m.Eg < E_herm

# Collapse of the space, approached from both sides.
collapse = []
P_limit = np.outer(GG, GG) + np.outer(TRIPLET, TRIPLET)
for side in (-1, 1):
    small2, small3 = [], []
    for dist in (0.01, 0.001):
        m = build(R_cf + side * dist)
        ta, tb = find_pair(m)
        pair = [determinant(ta, tb), determinant(tb, ta)]
        _, S2, V = noci(m, pair)
        V3 = np.column_stack([GG, V])
        small2.append(np.linalg.eigvalsh(S2)[0])
        small3.append(np.linalg.eigvalsh(V3.conj().T @ V3)[0])
        Q = np.linalg.qr(V)[0]
        sine = np.linalg.norm(Q @ Q.conj().T - P_limit, 2)
        assert abs(sine - abs(m.x) / np.hypot(1 - m.x, m.x)) < 1e-7
        collapse.append((side * dist, m.x, small2[-1], small3[-1], sine))
    assert abs(small2[0] / small2[1] - 10) < 0.5
    assert 80 < small3[0] / small3[1] < 125
    assert abs(small2[1] / (4 * abs(m.x)) - 1) < 0.05
    assert abs(small3[1] / (2 * m.x**2 / 3) - 1) < 0.05

# Slopes at the CF point: RHF, and NOCI of the pair from either side.
d = 0.002


def pair_singlet(R):
    m = build(R)
    ta, tb = find_pair(m)
    return noci(m, [determinant(ta, tb), determinant(tb, ta)])[0][0]


right = (4 * pair_singlet(R_cf + d) - pair_singlet(R_cf + 2 * d)
         - 3 * cf.Eg) / (2 * d)
left = (3 * cf.Eg - 4 * pair_singlet(R_cf - d)
        + pair_singlet(R_cf - 2 * d)) / (2 * d)
rhf_slope = (build(R_cf + d).Eg - build(R_cf - d).Eg) / (2 * d)
dx_dR = (build(R_cf + d).x - build(R_cf - d).x) / (2 * d)
jump = right - rhf_slope
jump_formula = -2 * cf.K * dx_dR
assert abs(jump / jump_formula - 1) < 0.01
assert abs(left - right) < 0.01 * abs(jump)

print("H2, STO-3G; energies relative to two H atoms, eV")
print(f"two isolated H atoms, total energy: {E_atoms*EV:.4f} eV")
print(f"Coulson-Fischer distance: {R_cf:.5f} angstrom")
print(f"Coulson-Fischer distance: {R_cf/BOHR:.5f} bohr")
print(f"at CF: Eg {rel(cf.Eg):.4f}, ET {rel(cf.ET):.4f}, K {cf.K*EV:.4f} eV")
print("Inputs (eV): R/angstrom, Eg, Eu, ET, K, B, Delta")
for r in rows:
    m = r.m
    print(f"{m.R:.2f} {rel(m.Eg):9.4f} {rel(m.Eu):9.4f} {rel(m.ET):9.4f}"
          f" {m.K*EV:8.4f} {rel(m.B):9.4f} {m.gap*EV:9.4f}")
print("Pair: R/angstrom, x, angle/rad (theta or tau), overlap")
for r in rows:
    x = r.m.x
    kind, ang = (("theta", np.arcsin(np.sqrt(x))) if x > 0
                 else ("tau", np.arcsinh(np.sqrt(-x))))
    print(f"{r.m.R:.2f} {x:9.5f} {kind:>5s} {ang:.5f} {r.S:.5f}")
print("Energies (eV): R/angstrom, RHF, pair (UHF or holomorphic),")
print("  NOCI singlet of 2, NOCI of 3, full CI")
for r in rows:
    print(f"{r.m.R:.2f} {rel(r.m.Eg):9.4f} {rel(r.Ep):9.4f}"
          f" {rel(r.ES):9.4f} {rel(r.E3):9.4f} {rel(r.fci):9.4f}")
print("NOCI singlet of 2 minus RHF, and minus full CI (eV)")
for r in rows:
    print(f"{r.m.R:.2f} {(r.ES-r.m.Eg)*EV:9.4f} {(r.ES-r.fci)*EV:9.4f}")
print(f"0.74 angstrom, Hermitian energy of one holomorphic"
      f" determinant: {rel(E_herm):.4f} eV")
print(f"its Hermitian slope in tau: {slope_herm*EV:.4f} eV/rad")
print("Collapse: R-R_CF/angstrom, x, smallest overlap eigenvalue")
print("  of 2 and of 3 determinants, sine of angle to limit plane")
for c in collapse:
    print(f"{c[0]:+.3f} {c[1]:+.6f} {c[2]:.6f} {c[3]:.3e} {c[4]:.6f}")
print(f"dx/dR at CF: {dx_dR:.4f} per angstrom")
print(f"RHF slope at CF: {rhf_slope*EV:.4f} eV/angstrom")
print(f"NOCI slope, real side: {right*EV:.4f} eV/angstrom")
print(f"NOCI slope, holomorphic side: {left*EV:.4f} eV/angstrom")
print(f"slope jump RHF to real NOCI: {jump*EV:.4f} eV/angstrom")
print(f"slope jump from -2K dx/dR: {jump_formula*EV:.4f} eV/angstrom")
print("every check passed")
```

Running it gives:

```
H2, STO-3G; energies relative to two H atoms, eV
two isolated H atoms, total energy: -25.3927 eV
Coulson-Fischer distance: 1.15344 angstrom
Coulson-Fischer distance: 2.17969 bohr
at CF: Eg -2.3596, ET 3.2655, K 5.6252 eV
Inputs (eV): R/angstrom, Eg, Eu, ET, K, B, Delta
0.74   -4.9959   37.9812   10.9496   4.9310    6.0186   20.9480
1.00   -3.6176   25.5017    5.0965   5.3549   -0.2585   22.4010
1.50    0.6065   14.6586    1.1586   6.2460   -5.0874   25.4399
2.00    4.0646   10.6637    0.2347   7.0515   -6.8168   28.3618
3.00    7.5407    8.7636    0.0062   8.1420   -8.1358   32.5759
Pair: R/angstrom, x, angle/rad (theta or tau), overlap
0.74  -0.52580   tau 0.67313 0.23758
1.00  -0.14996   tau 0.37816 0.59180
1.50   0.22382 theta 0.49280 0.30511
2.00   0.38366 theta 0.66798 0.05414
3.00   0.48123 theta 0.76662 0.00141
Energies (eV): R/angstrom, RHF, pair (UHF or holomorphic),
  NOCI singlet of 2, NOCI of 3, full CI
0.74   -4.9959  -10.7873    2.6038   -5.5544   -5.5544
1.00   -3.6176   -4.1213   -1.7575   -4.5711   -4.5711
1.50    0.6065   -0.6679   -1.6403   -1.7683   -1.7683
2.00    4.0646   -0.1102   -0.4197   -0.4212   -0.4212
3.00    7.5407   -0.0033   -0.0127   -0.0127   -0.0127
NOCI singlet of 2 minus RHF, and minus full CI (eV)
0.74    7.5997    8.1582
1.00    1.8601    2.8136
1.50   -2.2469    0.1280
2.00   -4.4843    0.0015
3.00   -7.5534    0.0000
0.74 angstrom, Hermitian energy of one holomorphic determinant: 5.7853 eV
its Hermitian slope in tau: 18.0372 eV/rad
Collapse: R-R_CF/angstrom, x, smallest overlap eigenvalue
  of 2 and of 3 determinants, sine of angle to limit plane
-0.010 -0.008609 0.033567 4.829e-05 0.008535
-0.001 -0.000854 0.003409 4.855e-07 0.000854
+0.010 +0.008464 0.033569 4.830e-05 0.008536
+0.001 +0.000853 0.003409 4.855e-07 0.000854
dx/dR at CF: 0.8536 per angstrom
RHF slope at CF: 8.5779 eV/angstrom
NOCI slope, real side: -1.0252 eV/angstrom
NOCI slope, holomorphic side: -1.0252 eV/angstrom
slope jump RHF to real NOCI: -9.6031 eV/angstrom
slope jump from -2K dx/dR: -9.6033 eV/angstrom
every check passed
```
